# Blocking-dip shift from tetragonal strain in medium-energy ion scattering

## Problem

A thin crystalline film grows on a cubic (001) substrate. Its in-plane lattice parameter $a_\parallel$ equals that of the substrate, while its out-of-plane parameter is $a_\perp$. The tetragonal strain is defined as

$$\varepsilon=\frac{a_\perp}{a_\parallel}-1 .$$

A beam of 100 keV protons enters along the surface normal. The yield of backscattered protons is recorded against exit angle, in a plane containing the normal and the [101] atomic row. The yield has a minimum, the blocking dip, where the exit direction lies along the row. In the cubic crystal this row is at $\theta_0=45^\circ$ from the normal.

(a) Explain why the dip marks the row direction, and estimate its angular size.

(b) Find the shift of the dip when the film has $\varepsilon=+0.01$.

(c) State which way the dip moves in scattering angle.

(d) Decide which corrections matter for a Si$_{1-x}$Ge$_x$ film on silicon.

Angles are measured from the normal, and a positive shift points away from it. The strain is uniform and without shear.

## Hints

1. A proton leaving one atom along a row meets the next atom of that row. For a small deflection, find the sideways momentum by integrating the force along a straight path.
2. Strain stretches the vertical component of the row vector relative to the horizontal one. Write the tangent of the row angle before and after.
3. Use the formula for the tangent of a difference. It gives the shift without assuming that the strain is small.
4. For the corrections, ask whether an effect moves the film dip and the reference dip equally. Only the difference enters the strain.

## Solution

### (a) Why there is a dip

Let the emitting atom and the next atom of the row be a distance $d$ apart. A proton leaves at a small angle $\phi$ to the row, so it would pass the second atom at distance $b=d\phi$. Write the Coulomb repulsion as $C/r^2$, with $C=Ze^2/(4\pi\epsilon_0)$ and $Z$ the nuclear charge number of the blocker. On a straight path at speed $v$, with coordinate $z$ along it, the sideways momentum gained is

$$\Delta p=\frac{C}{v}\int_{-\infty}^{\infty}\frac{b\,dz}{(b^2+z^2)^{3/2}}=\frac{2C}{vb}.$$

The infinite limits are justified because $b\ll d$. Dividing by the forward momentum $p$ and using $pv=2E$ gives the deflection

$$\frac{\Delta p}{p}=\frac{2C}{2Eb}=\frac{k}{b},\qquad k=\frac{C}{E}.$$

The deflection points away from the row, so the final angle to the row is

$$\psi(\phi)=\phi+\frac{k}{d\phi}.$$

It is large for both small and large $\phi$. Setting $d\psi/d\phi=1-k/(d\phi^2)=0$ gives $\phi=\sqrt{k/d}$, and hence

$$\psi_{\min}=2\sqrt{k/d}.$$

In this two-atom model no proton emerges closer to the row than $\psi_{\min}$. The empty cone is centred on the line joining the atoms, so its axis is the row direction.

For the SiGe film treated below, the mean blocker charge is $Z=16.40$, which gives $k=2.361\times10^{-4}$ nm at 100 keV. The spacing is $d=\tfrac12\sqrt{a_\parallel^2+a_\perp^2}=0.3859$ nm. Therefore

$$\psi_{\min}=2\sqrt{\frac{2.361\times10^{-4}}{0.3859}}=0.0495\ \text{rad}=2.83^\circ .$$

Electrons screen the nucleus and weaken the deflection. With Molière screening and the Firsov screening length the half-angle falls to $2.47^\circ$; the Thomas-Fermi length gives $2.52^\circ$. The mean charge is a model: a real blocker is either silicon, with a screened half-angle of about $2.3^\circ$, or germanium, with about $3.2^\circ$. Thermal vibration moves the atoms off the line and partly fills the cone. The incident energy is used for the outgoing proton here and in the trajectory calculation below. Allowing for the energy lost in backscattering from germanium would widen the Coulomb cone by about 2 percent, without moving its axis.

### (b) The shift

Along the row, one step in the cubic crystal has equal horizontal and vertical parts. More generally, a row at $\theta_0$ has $\tan\theta_0$ equal to horizontal over vertical length. In the film the vertical length is larger by the factor $1+\varepsilon$ at fixed horizontal length, so

$$\tan\theta=\frac{\tan\theta_0}{1+\varepsilon}.$$

If both lengths grow by the same factor, it cancels. A uniform expansion therefore produces no shift, and the dip angle measures the ratio $a_\perp/a_\parallel$.

Let $t=\tan\theta_0$ and $\delta=\theta-\theta_0$. Then

$$\tan\delta=\frac{\tan\theta-\tan\theta_0}{1+\tan\theta\tan\theta_0}
=\frac{t/(1+\varepsilon)-t}{1+t^2/(1+\varepsilon)} .$$

Multiplying numerator and denominator by $1+\varepsilon$ gives

$$\tan\delta=\frac{t-t(1+\varepsilon)}{1+\varepsilon+t^2}
=-\frac{\varepsilon t}{1+\varepsilon+t^2}.$$

At $45^\circ$, $t=1$. For one percent strain,

$$\tan\delta=-\frac{0.01}{2.01}=-0.004975,$$

$$\delta=-4.975\ \text{mrad}=-0.285^\circ .$$

The dip moves about $0.29^\circ$ toward the normal, because the row has become steeper.

The small-strain form shows how the result depends on the chosen row. Since $1+t^2=1/\cos^2\theta_0$,

$$\tan\delta=-\frac{\varepsilon t\cos^2\theta_0}{1+\varepsilon\cos^2\theta_0}
=-\frac{\varepsilon}{2}\,\frac{\sin2\theta_0}{1+\varepsilon\cos^2\theta_0}.$$

Here $t\cos^2\theta_0=\sin\theta_0\cos\theta_0=\tfrac12\sin2\theta_0$ was used. The difference between $\tan\delta$ and $\delta$ is of third order in $\varepsilon$, so through second order

$$\delta\simeq-\frac{\varepsilon}{2}\sin2\theta_0\left(1-\varepsilon\cos^2\theta_0\right)\quad\text{in radians}.$$

The leading term gives $-0.2865^\circ$ at $45^\circ$. The second-order factor is $1-0.005$, which restores $-0.285^\circ$. For $\varepsilon=-0.01$ the denominator is 1.99 instead of 2.01, and the shift is $+0.288^\circ$.

The shift vanishes for a row along the normal and for one in the surface: stretching along the normal rotates neither. The largest shift follows from maximizing $t/(1+\varepsilon+t^2)$. The numerator of its derivative is $1+\varepsilon+t^2-2t^2$, which vanishes at $t=\sqrt{1+\varepsilon}$. For $\varepsilon=0.01$ this is $45.14^\circ$, so the [101] row is nearly the most sensitive choice.

### (c) Scattering angle

The incoming proton travels straight down. If it leaves at angle $\theta$ from the outward normal, it has turned through $\Theta=180^\circ-\theta$. The dip therefore moves from $135.000^\circ$ to $135.285^\circ$ in scattering angle. The shift has the same size and the opposite sign. The beam direction is held fixed in this comparison.

### (d) Corrections in a real measurement

**Neighbouring atoms.** The two-atom argument ignores atoms outside the row. A three-dimensional trajectory calculation includes them. It uses a diamond lattice, screened blockers of mean charge 16.40 and a vibration amplitude of 0.008 nm per axis. Each run launches 600,000 protons from about 1.1 nm below the surface. The launch window is centred on $45^\circ$ for both cubic and strained lattices. Atoms within 0.30 nm of the row are kept, and protons leaving within $\pm2^\circ$ of the scan plane are counted. The minimum is located after smoothing with a standard deviation of $1.0^\circ$. The strain-induced shift is $-0.290^\circ\pm0.004^\circ$ (standard error), consistent with the geometric value. The smoothed yield at the film dip is 0.319 of the yield without blocking. This figure is set largely by the averaging: an acceptance of $\pm0.7^\circ$ lowers it to about 0.14, while the shift stays the same within its error. With a cone half-angle of about $2.5^\circ$, the dip is much broader than its shift, and its centre must be found from the whole profile.

**Shadowing of the beam.** The surface normal is itself an atomic row, so atoms near the surface shield deeper ones from a beam along it. The trajectory calculation starts with protons already leaving a deep atom and omits this effect. With the beam exactly along the normal, each atom at such depths would backscatter few protons, whether it lies in the film or in the substrate beneath it. Turning the beam several degrees away from the normal, and from other atomic rows, exposes these atoms. The row direction in the crystal stays the same, but the scattering angles in (c) must then be recalculated.

**Cross-section slope.** The Rutherford cross-section varies as $\sin^{-4}(\Theta/2)$. It grows as the exit direction moves away from the normal, because $\Theta$ then decreases. This tilts the profile and pulls its minimum toward the normal. In the trajectory calculation the pull is $-0.0200^\circ$ for the cubic crystal. Its size depends on the analysis, ranging from about $-0.004^\circ$ to $-0.05^\circ$ for smoothing widths of $0.7^\circ$ to $1.5^\circ$ and acceptances of $\pm0.7^\circ$ to $\pm2^\circ$, so both dips must be analysed in the same way. It changes by only $0.0001^\circ\pm0.0001^\circ$ on straining the film, so it nearly cancels when two similar dips are compared.

**Refraction.** Take a rough inner potential $V_0=12$ V, which raises the potential energy of a proton inside the solid. On leaving, the proton gains kinetic energy while its momentum along the surface is conserved:

$$\sin\theta_{\rm out}=\sin\theta_{\rm in}\sqrt{1-\frac{eV_0}{E}} .$$

Expanding for $eV_0\ll E$ gives a change $-(eV_0/2E)\tan\theta_{\rm in}$, or $-0.0034^\circ$ here. This is about one percent of the strain shift and largely common to both dips.

**The reference dip.** Protons from the substrate must cross the strained film, where the rows have a different direction. For a film 1.10 nm thick and an emitter about 1.1 nm below the interface, the trajectory calculation, with the same mean blocker charge in both layers, gives a substrate-dip shift of $-0.015^\circ\pm0.001^\circ$, relative to the same layers without strain. Using this dip as the $45^\circ$ reference would reduce the apparent film shift from $0.285^\circ$ to about $0.270^\circ$, or by 5 percent. The quoted error is statistical only. Including more distant atomic rows brings the value to about $-0.011^\circ$, and narrowing the acceptance to $\pm0.7^\circ$ then gives about $-0.026^\circ$. Over smoothing widths of $0.7^\circ$ to $1.5^\circ$ and these two acceptances it ranges from about $-0.009^\circ$ to $-0.04^\circ$, or 3 to 14 percent of the film shift. It cannot be carried over to other thicknesses or detector settings without a new calculation.

**Separating the film signal.** In SiGe on silicon, germanium is present only in the film. For an elastic collision of a proton of mass $m$ with an atom of mass $M$, let $K$ be the fraction of energy kept by the proton. Conservation of energy and momentum gives

$$1-K=\frac{m}{M}\left(1+K-2\sqrt K\cos\Theta\right).$$

At $135^\circ$ the proton keeps 95.37 keV after striking germanium and 88.47 keV after striking silicon, a separation of 6.90 keV. With a rough stopping power of 0.15 keV/nm, the path into and out of a 5 nm film costs

$$0.15\times5\left(1+\frac1{\cos45^\circ}\right)=1.81\ \text{keV}.$$

The germanium signal from the whole film therefore stays above the silicon edge in this estimate, which neglects energy spread and detector resolution.

Real films may relax partly through dislocations, contrary to the coherent model. To leading order the shift is proportional to $\varepsilon$, so losing 10 percent of the tetragonal strain lowers the shift by about $0.03^\circ$. A strain gradient broadens or distorts the dip, and a single angle then no longer describes the film.

## Variation 1: which alloy has this strain?

Find the germanium fraction $x$ for which a coherent film on silicon has $\varepsilon=0.01$.

Let $e_\parallel$ and $e_\perp$ be strains relative to the relaxed alloy. The free surface requires zero normal stress:

$$C_{11}e_\perp+2C_{12}e_\parallel=0,\qquad e_\perp=-g e_\parallel,\qquad g=\frac{2C_{12}}{C_{11}} .$$

Take $C_{11}=166$ GPa and $C_{12}=64$ GPa as model inputs for the alloy, so that $g=0.771$. The required lattice ratio is

$$\frac{1-g e_\parallel}{1+e_\parallel}=1+\varepsilon .$$

Multiplying out and collecting $e_\parallel$ gives

$$e_\parallel=-\frac{\varepsilon}{1+\varepsilon+g}=-\frac{0.01}{1.781}=-0.00561,
\qquad e_\perp=0.00433 .$$

The relaxed alloy has lattice parameter $0.543/(1-0.00561)=0.5461$ nm. Interpolating linearly between the model inputs 0.543 nm for silicon and 0.566 nm for germanium yields $x\simeq0.13$. The measured lattice parameter of the alloy lies slightly below this straight line, so a real film would need $x$ of about 0.15.

The difference $e_\perp-e_\parallel$ is 0.994 percent, not 1 percent, because it refers to the relaxed film. If that difference were set to 1 percent instead, the dip shift would rise by about 0.6 percent of its value and would still round to $0.29^\circ$.

## Variation 2: how accurately is strain recovered?

The film dip is found at $44.715^\circ$ and the cubic reference is known to be at $45^\circ$. Find the strain and the effect of a $0.05^\circ$ error in the film angle.

Inverting the row relation gives

$$\varepsilon=\frac{\tan\theta_0}{\tan\theta}-1=\frac{1}{\tan44.715^\circ}-1=0.0100 .$$

Differentiating at fixed $\theta_0$ gives

$$\frac{d\varepsilon}{d\theta}=-\frac{\tan\theta_0}{\sin^2\theta}\simeq-2.02$$

at $\theta=44.715^\circ$, with $\theta$ in radians. An error of $0.05^\circ$ is $8.7\times10^{-4}$ rad, so the strain error is about $0.0018$, or 0.18 percentage points. That is 18 percent of the strain being measured. An angular offset shared by the film and reference dips cancels to leading order if the reference is measured rather than assumed. The remaining numerical values are collected in the output below.

## Table of computed values

```
Tetragonal strain: 1.00 percent
Cubic row angle from normal: 45.000 deg
Film row angle from normal: 44.715 deg
Exact dip shift: -0.2851 deg
Exact dip shift: -4.975 mrad
First-order dip shift: -0.2865 deg
Shift for strain of opposite sign: 0.2879 deg
Row angle of largest shift: 45.143 deg
Scattering angle, cubic: 135.000 deg
Scattering angle, film: 135.285 deg
Assumed angle error: 0.050 deg
Resulting strain error: 0.176 percent
Rough Si lattice parameter: 0.543 nm
Rough Ge lattice parameter: 0.566 nm
Rough elastic constants C11, C12: 166, 64 GPa
In-plane strain from relaxed film: -0.561 percent
Normal strain from relaxed film: 0.433 percent
Relaxed film lattice parameter: 0.5461 nm
Film out-of-plane parameter: 0.5484 nm
Ge fraction x: 0.133 (no unit)
Proton energy: 100 keV
Energy after Ge scattering: 95.37 keV
Energy after Si scattering: 88.47 keV
Ge-Si energy separation: 6.90 keV
Film thickness for energy loss: 5.0 nm
Rough stopping power: 0.15 keV/nm
Rough energy loss in film: 1.81 keV
Mean blocker charge: 16.40 e
Row spacing: 0.3859 nm
Coulomb length k: 2.361e-04 nm
Coulomb cone half-angle: 2.83 deg
Screened cone half-angle: 2.47 deg
Rough vibration amplitude per axis: 0.008 nm
Rays per trajectory run: 600000 (count)
Smoothing width (standard deviation): 1.0 deg
Simulated cubic centre: -0.003 +/- 0.004 deg
Simulated strain shift: -0.290 +/- 0.004 deg
Smoothed yield at film dip: 0.319 of random
Cross-section bias: -0.0200 +/- 0.0001 deg
Bias left in difference: 0.0001 +/- 0.0001 deg
Rough inner potential: 12 V
Surface refraction: -0.0034 deg
Simulated covering-film thickness: 1.10 nm
Substrate dip shift under that film: -0.015 +/- 0.001 deg
```
